**Bloch factors of a periodic lead with singular hopping**

For cell block $H_0$, intercell hopping $T$ and $D=E-H_0$, the program obtains the Bloch factors $\lambda$ from a generalised eigenproblem of twice the cell size $n$. It asserts the pairing $\lambda\leftrightarrow1/\lambda^*$ at real energy for a random complex lead and for a graphene ribbon, and asserts for the random lead that at complex energy the partner belongs to the conjugate energy. For $T$ of rank $r$ it asserts $n-r$ zero and $n-r$ infinite factors in these leads, and two of each for a side-coupled chain at resonance, where $n-r=1$. The ribbon's finite factors are compared with a closed formula, with a reduced pencil of size $2r$ and with the wave equation on five cells. Band slopes test the velocities, and the Green's function of a 70-cell ribbon tests the slowest decay. The output shows 11 zero, 11 infinite and 6 finite nonzero factors for the seven-line ribbon, with a decay length of 0.904 nm at 0.30 eV. It also shows that third-neighbour hopping reduces the exact zeros from 11 to 7, and it sizes other effects left out of the model. The Coulomb row opens the screened gap by scaling $t$, which also raises the band velocity; the same gap opened in another way, such as by a staggered sublattice potential, gives a different decay factor.

## Check in Python

```python
"""Bloch factors of a periodic lead.

Result under test: with cell block H0, hopping T = <j|H|j+1>, D = E - H0 and
psi_j = lam**j u, the factors lam are the eigenvalues of the pencil
    [[0, 1], [-T^+, D]] x = lam [[1, 0], [0, T]] x,   x = (u, lam u).
At real E they pair as lam <-> 1/conj(lam). If T has rank r < n there are at
least n-r zero and n-r infinite factors, exactly n-r if W^+ D N is nonsingular
(W spans ker T, N spans ker T^+). The pencil is singular on a flat band.
Example: armchair graphene ribbon, pi orbitals; energies in eV, lengths in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eig, eigvals, null_space, svd, svdvals

rng = np.random.default_rng(7)


def dag(X):
    return X.conj().T


def bloch_matrix(H0, T, E, lam):
    return E * np.eye(len(H0)) - H0 - lam * T - dag(T) / lam


def bloch_factors(H0, T, E, tol=1e-7):
    """Finite nonzero factors, their cell vectors, numbers of zeros and infinities."""
    n = len(H0)
    one, nil = np.eye(n), np.zeros((n, n))
    A = np.block([[nil, one], [-dag(T), E * one - H0]]).astype(complex)
    B = np.block([[one, nil], [nil, T]]).astype(complex)
    (alpha, beta), x = eig(A, B, homogeneous_eigvals=True)
    zero = abs(alpha) < tol * abs(beta)
    infinite = abs(beta) < tol * abs(alpha)
    keep = ~(zero | infinite)
    lam, u = alpha[keep] / beta[keep], x[:n, keep]
    order = np.argsort(abs(lam))
    u = u / np.linalg.norm(u, axis=0)
    return lam[order], u[:, order], int(zero.sum()), int(infinite.sum())


def deflated_factors(H0, T, E):
    """Factors from the pencil of size 2 rank(T)."""
    U, s, Vh = svd(T)
    r = int(np.sum(s > 1e-10 * s[0]))
    L, R = U[:, :r] * np.sqrt(s[:r]), dag(Vh[:r]) * np.sqrt(s[:r])
    G = np.linalg.inv(E * np.eye(len(H0)) - H0)
    one, nil = np.eye(r), np.zeros((r, r))
    A = np.block([[one, nil], [dag(L) @ G @ L, dag(L) @ G @ R]])
    B = np.block([[dag(R) @ G @ L, dag(R) @ G @ R], [nil, one]])
    lam = eigvals(A, B)
    return lam[np.argsort(abs(lam))]


def polynomial(H0, T, E):
    """Coefficients of det(lam D - lam^2 T - T^+) from values on the unit circle."""
    n = len(H0)
    z = np.exp(2j * np.pi * np.arange(2 * n + 1) / (2 * n + 1))
    values = [np.linalg.det(w * bloch_matrix(H0, T, E, w)) for w in z]
    return np.fft.fft(values) / (2 * n + 1)


def mismatch(a, b):
    """Largest relative distance from a member of one set to the other set."""
    gap = abs(np.subtract.outer(np.asarray(a), np.asarray(b)))
    return max((gap.min(axis=1) / abs(a)).max(), (gap.min(axis=0) / abs(b)).max())


def chain(H0, T, cells):
    up = np.eye(cells, k=1)
    return np.kron(np.eye(cells), H0) + np.kron(up, T) + np.kron(up.T, dag(T))


# ---- random complex lead with singular hopping
n, r = 5, 2
X = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
H0 = (X + dag(X)) / 2
T = ((rng.normal(size=(n, r)) + 1j * rng.normal(size=(n, r)))
     @ (rng.normal(size=(r, n)) + 1j * rng.normal(size=(r, n))))
E = 0.37
lam, u, nzero, ninf = bloch_factors(H0, T, E)
assert (nzero, ninf, len(lam)) == (n - r, n - r, 2 * r)
random_pairing = mismatch(lam, 1 / lam.conj())
assert random_pairing < 1e-8
p = polynomial(H0, T, E)
assert np.allclose(p, p[::-1].conj(), atol=1e-10 * abs(p).max())
assert abs(p[:n - r]).max() < 1e-10 * abs(p).max()
W, N = null_space(T), null_space(dag(T))
lowest = np.prod(svdvals(T)[:r]) * abs(np.linalg.det(dag(W) @ (E * np.eye(n) - H0) @ N))
assert abs(abs(p[n - r]) / lowest - 1) < 1e-7
lam_up = bloch_factors(H0, T, E + 0.5j)[0]
lam_down = bloch_factors(H0, T, E - 0.5j)[0]
complex_mismatch = mismatch(lam_up, 1 / lam_up.conj())
assert complex_mismatch > 1e-2                      # no pairing at one complex E
assert mismatch(lam_up, 1 / lam_down.conj()) < 1e-8  # partner sits at conj(E)

# ---- side-coupled site: more zeros than the nullity of T at one energy
g, t_chain, e_side = 0.5, 1.0, 0.4
Hs, Ts = np.array([[0, g], [g, e_side]]), np.diag([t_chain, 0.0])
side_on = bloch_factors(Hs, Ts, e_side, tol=1e-5)
side_off = bloch_factors(Hs, Ts, e_side + 0.01, tol=1e-5)
assert (side_on[2], side_on[3], len(side_on[0])) == (2, 2, 0)
assert (side_off[2], side_off[3], len(side_off[0])) == (1, 1, 2)
assert np.allclose(polynomial(Hs, Ts, e_side), [0, 0, -g**2, 0, 0], atol=1e-12)
u0 = null_space(Ts.T)[:, 0]
u1 = np.linalg.lstsq(Ts.T, (e_side * np.eye(2) - Hs) @ u0, rcond=None)[0]
psi = np.concatenate([u1, u0, np.zeros(6)])          # five cells of two orbitals
residual = e_side * psi - chain(Hs, Ts, 5) @ psi
assert abs(residual[2:]).max() < 1e-12               # all cells after the first

# ---- armchair graphene ribbon, built from atomic positions
ROWS, t, bond = 7, -2.7, 0.142
a = 3 * bond
width = (ROWS - 1) * np.sqrt(3) / 2 * bond


def ribbon(t1=t, t2=0.0, t3=0.0, edge=0.0):
    """Cell block and hopping; t1, t2, t3 act at 1, sqrt(3), 2 bond lengths."""
    pos = np.array([(1.5 * (i % 2) + s, i * np.sqrt(3) / 2)
                    for i in range(ROWS) for s in (0, 1)])

    def block(shift):
        d = np.linalg.norm(pos[:, None] - pos[None] - np.array([shift, 0]), axis=2)
        return sum(h * (abs(d - dist) < 0.01)
                   for h, dist in ((t1, 1), (t2, np.sqrt(3)), (t3, 2)))
    H, hop = block(0.0), block(3.0)
    for i in (0, 2 * ROWS - 2):
        H[i, i + 1] *= 1 + edge
        H[i + 1, i] *= 1 + edge
    return H, hop


def band_gap(H, hop, points=101):
    """Gap and its centre at half filling."""
    e = np.array([np.linalg.eigvalsh(H + np.exp(1j * q) * hop + np.exp(-1j * q) * hop.T)
                  for q in np.linspace(0, np.pi, points)])
    top, bottom = e[:, ROWS - 1].max(), e[:, ROWS].min()
    return bottom - top, (bottom + top) / 2


H0, T = ribbon()
n, r = len(H0), np.linalg.matrix_rank(T)
theta = np.arange(1, 4) * np.pi / 8


def mode_coefficients(E):
    return E**2 - t**2 * (1 + 4 * np.cos(theta)**2), 2 * t**2 * np.cos(theta)


def closed_factors(E):
    c, b = mode_coefficients(E)
    s = (c / b)**2 - 2
    root = np.sqrt(s.astype(complex)**2 - 4)
    return np.concatenate([(s - root) / 2, (s + root) / 2])


for E in (0.3, 0.9, 3.3):
    z = 0.7 * np.exp(0.8j)
    c, b = mode_coefficients(E)
    product = (E**2 - t**2) * np.prod(c**2 - b**2 * (z + 1 / z + 2))
    assert abs(np.linalg.det(bloch_matrix(H0, T, E, z)) / product - 1) < 1e-9

E_open, E_gap = 0.90, 0.30
H5 = chain(H0, T, 5)
results = {}
for E in (E_open, E_gap):
    lam, u, nzero, ninf = bloch_factors(H0, T, E)
    assert (nzero, ninf, len(lam)) == (n - r, n - r, 2 * r)
    assert mismatch(lam, closed_factors(E)) < 1e-7
    assert mismatch(lam, deflated_factors(H0, T, E)) < 1e-7
    assert mismatch(lam, 1 / lam.conj()) < 1e-7
    for f, vec in zip(lam, u.T):
        psi = np.concatenate([f**j * vec for j in range(5)])
        res = (E * psi - H5 @ psi)[n:-n]
        assert abs(res).max() < 1e-8 * max(1, abs(psi).max())
    results[E] = (lam, u, nzero, ninf)

# solutions that end after one cell, to the right and to the left
end_right = np.concatenate([null_space(T.T)[:, 0], np.zeros(4 * n)])
end_left = np.concatenate([np.zeros(4 * n), null_space(T)[:, 0]])
assert abs((E_gap * end_right - H5 @ end_right)[n:]).max() < 1e-12
assert abs((E_gap * end_left - H5 @ end_left)[:-n]).max() < 1e-12

# flat band: the pencil is singular at E = |t| and regular at E_open
trial = [0.4 + 0.3j, 1.7 - 0.2j, -0.6 + 0.9j]
flat_sv = max(svdvals(bloch_matrix(H0, T, abs(t), z))[-1] for z in trial)
open_sv = min(svdvals(bloch_matrix(H0, T, E_open, z))[-1] for z in trial)
assert flat_sv < 1e-10 and open_sv > 1e-4

# velocities of the propagating pair, against band slopes
lam, u = results[E_open][:2]
moving = np.where(abs(abs(lam) - 1) < 1e-8)[0]
assert len(moving) == 2
slopes = []
for i in moving:
    slope = -2 * np.imag(lam[i] * (u[:, i].conj() @ T @ u[:, i]))
    near = []
    for dq in (1e-4, -1e-4):
        z = np.exp(1j * (np.angle(lam[i]) + dq))
        e = np.linalg.eigvalsh(H0 + z * T + z.conj() * T.T)
        near.append(e[np.argmin(abs(e - E_open))])
    assert abs((near[0] - near[1]) / 2e-4 - slope) < 1e-5
    slopes.append(slope)
assert slopes[0] * slopes[1] < 0
right = moving[int(np.argmax(slopes))]
velocity = max(slopes) * const.e * a * 1e-9 / const.hbar
eta = 1e-4
lam_eta = bloch_factors(H0, T, E_open + 1j * eta)[0]
right_eta = lam_eta[np.argmin(abs(lam_eta - lam[right]))]
assert abs(right_eta) < 1 - 1e-6 and np.sum(abs(lam_eta) < 1) == r

# decay in the gap, against the Green's function of a long finite ribbon
slow = abs(results[E_gap][0][r - 1])
cells, source, far = 70, 10, 50
rhs = np.zeros((cells * n, n))
rhs[source * n:(source + 1) * n] = np.eye(n)
green = np.linalg.solve(E_gap * np.eye(cells * n) - chain(H0, T, cells), rhs)
size = [np.linalg.norm(green[j * n:(j + 1) * n]) for j in (far, far + 1)]
green_ratio = size[1] / size[0]
assert abs(green_ratio - slow) < 1e-3   # faster modes still contribute slightly
decay = -a / np.log(slow)

gap, centre = band_gap(H0, T)
assert abs(gap - 2 * abs(t) * (1 - 2 * np.cos(3 * np.pi / 8))) < 1e-9
mesh_shift = band_gap(H0, T, 201)[0] - gap

# ---- effects left out of the nearest-neighbour model
# The Coulomb row scales t to the screened gap; its decay factor depends on that choice.
t2, t3, edge, overlap, eps = -0.1, -0.2, 0.10, 0.1, 4.0
coulomb = const.e / (4 * np.pi * const.epsilon_0 * width * 1e-9)
variants = {
    "second neighbours": ribbon(t2=t2),
    "third neighbours": ribbon(t3=t3),
    "edge bonds": ribbon(edge=edge),
    "Coulomb, screened": ribbon(t1=t * (gap + coulomb / eps) / gap)}
table = []
for name, (H, hop) in variants.items():
    new_gap, mid = band_gap(H, hop)
    f = abs(bloch_factors(H, hop, mid + E_gap)[0])
    table.append((name, new_gap, f[f < 1 - 1e-7].max()))
# nearest-neighbour overlap s turns t into t - s E at fixed energy E
f = abs(bloch_factors(*ribbon(t1=t - overlap * E_gap), E_gap)[0])
overlap_slow = f[f < 1 - 1e-7].max()

H3, T3 = ribbon(t3=t3)
rank3 = np.linalg.matrix_rank(T3)
W3, N3 = null_space(T3), null_space(T3.T)
assert svdvals(W3.T @ (E_gap * np.eye(n) - H3) @ N3)[-1] > 1e-3
small = {}
for weak in (t3, t3 / 10, t3 / 100):
    f = deflated_factors(*ribbon(t3=weak), E_gap)
    assert len(f) == 2 * rank3
    small[weak] = f[rank3 - r - 1]
weakest = t3 / 100
estimate = -t * weakest / (t**2 - E_gap**2)
assert abs(small[weakest] / estimate - 1) < 0.01

kT = const.k * 300 / const.e
barrier = gap / 2 - E_gap
crossover = decay * barrier / (2 * kT)

print(f"random lead: pairing error {random_pairing:.1e}; at complex E {complex_mismatch:.2f}")
print(f"side site: zeros on resonance {side_on[2]}, 0.01 eV off {side_off[2]}")
print(f"side site: coupling {g} eV, chain hopping {t_chain} eV, level {e_side} eV")
print(f"ribbon: {ROWS} lines, hopping {t} eV, bond {bond} nm")
print(f"cell length {a:.3f} nm, width {width:.3f} nm")
print(f"orbitals per cell n = {n}, rank of T r = {r}")
print(f"gap {gap:.4f} eV, half gap {gap/2:.4f} eV, mesh-doubling shift {mesh_shift:.1e} eV")
for E in (E_open, E_gap):
    lam, u, nzero, ninf = results[E]
    print(f"E = {E:.2f} eV: zero {nzero}, infinite {ninf}, finite nonzero {len(lam)}")
    for f in lam:
        print(f"   |factor| {abs(f):.5f}, phase {np.angle(f):+.4f} rad")
print(f"right mover: phase {np.angle(results[E_open][0][right]):+.4f} rad, "
      f"speed {velocity/1e5:.3f} x 1e5 m/s")
print(f"right mover with Im E = {eta} eV: |factor| {abs(right_eta):.6f}")
print(f"flat band E = {abs(t)} eV: smallest singular value of M {flat_sv:.1e} eV")
print(f"same trial factors at {E_open:.2f} eV: {open_sv:.3f} eV")
print(f"slowest decay at {E_gap:.2f} eV: factor {slow:.5f}, Green ratio {green_ratio:.5f}")
print(f"amplitude decay length {decay:.4f} nm")
print(f"neglected: t2 {t2} eV, t3 {t3} eV, edge +{100*edge:.0f} %, overlap {overlap}")
print(f"energy for the next four lines: {E_gap:.2f} eV above the gap centre")
for name, new_gap, f in table:
    print(f"   {name}: gap {new_gap:.3f} eV, slowest factor {f:.4f}")
print(f"   overlap, at E = {E_gap:.2f} eV: slowest factor {overlap_slow:.4f}")
print(f"Coulomb scale e^2/(4 pi eps0 w): {coulomb:.3f} eV; screened by {eps:.0f}: "
      f"{coulomb/eps:.3f} eV")
print(f"half gap with Coulomb scale: bare {(gap+coulomb)/2:.3f} eV, "
      f"screened {(gap+coulomb/eps)/2:.3f} eV")
print(f"with t3: rank {rank3}, exact zeros {n-rank3}, finite nonzero {2*rank3}")
for weak, f in small.items():
    print(f"   t3 = {weak:.3f} eV: largest former zero, |factor| {abs(f):.6f}")
print(f"   weak-t3 estimate at {weakest:.3f} eV: {estimate:+.6f}")
print(f"300 K: kT {kT:.5f} eV, barrier {barrier:.4f} eV, "
      f"thermal factor {np.exp(-barrier/kT):.2e}")
print(f"length where tunnelling and thermal factors agree {crossover:.2f} nm")
print("PASS")
```

Output:

```
random lead: pairing error 8.9e-15; at complex E 2.08
side site: zeros on resonance 2, 0.01 eV off 1
side site: coupling 0.5 eV, chain hopping 1.0 eV, level 0.4 eV
ribbon: 7 lines, hopping -2.7 eV, bond 0.142 nm
cell length 0.426 nm, width 0.738 nm
orbitals per cell n = 14, rank of T r = 3
gap 1.2670 eV, half gap 0.6335 eV, mesh-doubling shift 0.0e+00 eV
E = 0.90 eV: zero 11, infinite 11, finite nonzero 6
   |factor| 0.32248, phase -0.0000 rad
   |factor| 0.66179, phase +0.0000 rad
   |factor| 1.00000, phase -0.5429 rad
   |factor| 1.00000, phase +0.5429 rad
   |factor| 1.51105, phase -0.0000 rad
   |factor| 3.10093, phase +0.0000 rad
E = 0.30 eV: zero 11, infinite 11, finite nonzero 6
   |factor| 0.29592, phase +0.0000 rad
   |factor| 0.51274, phase +0.0000 rad
   |factor| 0.62416, phase +0.0000 rad
   |factor| 1.60215, phase -0.0000 rad
   |factor| 1.95030, phase +0.0000 rad
   |factor| 3.37931, phase +0.0000 rad
right mover: phase +0.5429 rad, speed 5.379 x 1e5 m/s
right mover with Im E = 0.0001 eV: |factor| 0.999880
flat band E = 2.7 eV: smallest singular value of M 5.2e-16 eV
same trial factors at 0.90 eV: 0.156 eV
slowest decay at 0.30 eV: factor 0.62416, Green ratio 0.62416
amplitude decay length 0.9038 nm
neglected: t2 -0.1 eV, t3 -0.2 eV, edge +10 %, overlap 0.1
energy for the next four lines: 0.30 eV above the gap centre
   second neighbours: gap 1.266 eV, slowest factor 0.6231
   third neighbours: gap 1.269 eV, slowest factor 0.5811
   edge bonds: gap 1.492 eV, slowest factor 0.5682
   Coulomb, screened: gap 1.755 eV, slowest factor 0.6049
   overlap, at E = 0.30 eV: slowest factor 0.6232
Coulomb scale e^2/(4 pi eps0 w): 1.952 eV; screened by 4: 0.488 eV
half gap with Coulomb scale: bare 1.609 eV, screened 0.877 eV
with t3: rank 7, exact zeros 7, finite nonzero 14
   t3 = -0.200 eV: largest former zero, |factor| 0.084668
   t3 = -0.020 eV: largest former zero, |factor| 0.007586
   t3 = -0.002 eV: largest former zero, |factor| 0.000751
   weak-t3 estimate at -0.002 eV: -0.000750
300 K: kT 0.02585 eV, barrier 0.3335 eV, thermal factor 2.50e-06
length where tunnelling and thermal factors agree 5.83 nm
PASS
```
